**Kink-pair nucleation barrier on a ferroelectric domain wall**

The program tests the barrier $B=2U-(F/k)[1+\ln(Ak/F)]$ for two kinks of isolated energy $U$, attraction $-A\,e^{-kd}$ at separation $d$, and outward force $F$ on each. It asserts that a direct numerical search for the maximum of the pair energy agrees with the formula, and that no maximum exists just above $F=Ak$ in the sampled cases. For an elastic line in a periodic potential it asserts a kink energy of 8 and an attraction strength within 1 % of 32, in reduced units. It also asserts that the formula differs from the full-line barrier by less than the square of the reduced force at three loads. Further assertions cover the unstable mode, a discrete chain, the pinning of kinks by atomic rows and the bending of a kink through the film. For the example film the output gives $B=0.235$ eV at 0.03 MV/cm, against 0.234 eV for the full line and 0.231 eV for the chain. It also shows that a 10 mV built-in bias lowers the full-line barrier to 0.175 eV, and that a stiffer lattice barrier of 30 mJ/m² pins the kinks themselves.

## Verification by program

```python
"""Barrier for nucleating a kink pair on a ferroelectric domain wall.

Result under test: E(d) = 2U - A exp(-k d) - F d has the maximum
    B = 2U - (F/k) [1 + ln(A k / F)]   at   d* = ln(A k / F) / k,  0 < F < A k.
U: energy of an isolated kink, A and k: strength and inverse range of the
attraction, F: outward force on each kink, d: separation of the kinks.

A wall seen as an elastic line in a periodic potential supplies U, A, k, F.
Reduced units: length 1/k, energy E0, phase phi = 2 pi h / a, load f, with
energy density phi'^2/2 + 1 - cos(phi) - f phi and force F/(k E0) = 2 pi f.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

PI = np.pi


def pair_energy(d, U, A, k, F):
    return 2 * U - A * np.exp(-k * d) - F * d


def critical_separation(A, k, F):
    return np.log(A * k / F) / k


def barrier_formula(U, A, k, F):
    return 2 * U - F / k * (1 + np.log(A * k / F))


def numerical_maximum(U, A, k, F):
    found = minimize_scalar(lambda d: -pair_energy(d, U, A, k, F),
                            bounds=(0, 40 / k), method="bounded",
                            options={"xatol": 1e-10})
    return found.x, -found.fun


# Maximum of the pair energy: direct search against the closed formula
for U, A, k, F in [(1.0, 3.0, 0.7, 0.02), (0.3, 1.2, 2.5, 0.4),
                   (2.0, 1.5, 1.1, 1.2)]:
    d_num, B_num = numerical_maximum(U, A, k, F)
    assert abs(B_num - barrier_formula(U, A, k, F)) < 1e-9
    assert abs(d_num - critical_separation(A, k, F)) < 1e-5
    # derivative of the searched maximum with respect to force is -d*
    h = 1e-3 * F
    slope = (numerical_maximum(U, A, k, F + h)[1]
             - numerical_maximum(U, A, k, F - h)[1]) / (2 * h)
    assert abs(slope + d_num) < 1e-4
    # above F = A k the energy only falls with separation
    grid = np.linspace(0, 10 / k, 2000)
    assert np.all(np.diff(pair_energy(grid, U, A, k, 1.01 * A * k)) < 0)


def held_pair(psi_m):
    """Separation and interaction energy of kinks held at phi = pi.

    psi_m is the deviation of phi from 2 pi halfway between the kinks.
    """
    def gradient(psi):
        return 2 * np.sqrt(np.sin((psi + psi_m) / 2)
                           * np.sin((psi - psi_m) / 2))
    top = np.arccosh(PI / psi_m)
    length = 2 * quad(lambda u: psi_m * np.sinh(u)
                      / gradient(psi_m * np.cosh(u)), 0, top,
                      epsabs=1e-11, limit=300)[0]
    action = 2 * quad(lambda u: psi_m * np.sinh(u)
                      * gradient(psi_m * np.cosh(u)), 0, top,
                      epsabs=1e-12, limit=300)[0]
    inner = action + 2 * np.sin(psi_m / 2) ** 2 * length
    return length, inner - 8.0


kink_energy = quad(lambda p: np.sqrt(2 * (1 - np.cos(p))), 0, 2 * PI)[0]
assert abs(kink_energy - 8) < 1e-8
held_d, held_energy = held_pair(0.05)
attraction_strength = -held_energy * np.exp(held_d)
assert abs(attraction_strength / 32 - 1) < 0.01


def field_barrier(f):
    """Energy of the critical nucleus of the full field, by quadrature."""
    phi0 = np.arcsin(f)

    def excess(p):
        return np.cos(phi0) - np.cos(p) - f * (p - phi0)
    turn = brentq(excess, PI - phi0, 2 * PI + phi0, xtol=1e-14)
    return 2 * quad(lambda p: np.sqrt(max(2 * excess(p), 0.0)), phi0, turn,
                    epsabs=1e-10, limit=400)[0]


# At these loads the formula misses the full field by less than force**2
for f in (0.05, 0.01, 0.002):
    force = 2 * PI * f
    miss = field_barrier(f) - barrier_formula(8, 32, 1, force)
    assert abs(miss) < force ** 2


def stationary_chain(phi, spacing, f, ends, parity):
    """Newton search for a stationary chain; returns energy and modes."""
    n = len(phi)
    coupling = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    phi0 = np.arcsin(f)

    def gradient(p):
        full = np.concatenate(([ends[0]], p, [ends[1]]))
        return -np.diff(full, 2) / spacing + spacing * (np.sin(p) - f)
    for _ in range(60):
        hessian = coupling / spacing + np.diag(spacing * np.cos(phi))
        step = np.linalg.solve(hessian, -gradient(phi))
        step = (step + parity * step[::-1]) / 2  # keep the mirror symmetry
        phi = phi + step
        if np.max(np.abs(step)) < 1e-11:
            break
    assert np.max(np.abs(gradient(phi))) < 1e-8
    full = np.concatenate(([ends[0]], phi, [ends[1]]))
    energy = (np.sum(np.diff(full) ** 2) / (2 * spacing) + spacing
              * np.sum(np.cos(phi0) - np.cos(phi) - f * (phi - phi0)))
    hessian = coupling / spacing + np.diag(spacing * np.cos(phi))
    return energy, np.linalg.eigvalsh(hessian) / spacing


def positions(spacing, half_width, on_site):
    n = 2 * int(half_width / spacing) + (1 if on_site else 0)
    return (np.arange(n) - (n - 1) / 2) * spacing


def chain_nucleus(spacing, f, on_site=True):
    d = np.log(32 / (2 * PI * f))
    x = positions(spacing, 20, on_site)
    phi0 = np.arcsin(f)
    guess = phi0 + 4 * (np.arctan(np.exp(x + d / 2))
                        - np.arctan(np.exp(x - d / 2)))
    return stationary_chain(guess, spacing, f, (phi0, phi0), 1)


def kink_pinning(spacing):
    """Energy of a kink centred on a row minus that centred between rows."""
    energies = []
    for on_site in (True, False):
        x = positions(spacing, 20, on_site)
        energy, modes = stationary_chain(4 * np.arctan(np.exp(x)), spacing,
                                         0.0, (0.0, 2 * PI), -1)
        assert (modes[0] < 0) == on_site
        energies.append(energy)
    return energies[0] - energies[1]


# Unstable mode at weak load: curvature -F shared over a mode of norm 4
weak_load = 0.005
weak_mode = chain_nucleus(0.1, weak_load)[1][0]
weak_ratio = weak_mode / (-2 * PI * weak_load / 4)
assert abs(weak_ratio - 1) < 0.1

# Worked example: ultrathin film, rough regime of lead titanate
P_uC, a, t, field, T = 70.0, 0.4, 2.4, 0.03, 300.0  # uC/cm2, nm, nm, MV/cm, K
wall_mJ, soft_mJ, stiff_mJ = 150.0, 5.0, 30.0       # mJ/m2
J_M2 = 1e-18 / const.e                              # J/m2 in eV/nm2
kT = const.k * T / const.e


def line_parameters(barrier_mJ):
    k = 2 * PI / a * np.sqrt(barrier_mJ / (2 * wall_mJ))
    return k, barrier_mJ * 1e-3 * J_M2 * t / (2 * k)


def kink_force(E):
    newton = 2 * P_uC * 1e-2 * E * 1e8 * a * 1e-9 * t * 1e-9
    return newton / const.e * 1e-9


k, E0 = line_parameters(soft_mJ)
U, A, F = 8 * E0, 32 * E0, kink_force(field)
d_star, B = critical_separation(A, k, F), barrier_formula(U, A, k, F)
f = F / (2 * PI * k * E0)
B_field = E0 * field_barrier(f)

# Kink energy in physical units, small slope and full wall length
wall = wall_mJ * 1e-3 * J_M2


def lattice_potential(h):
    return soft_mJ * 1e-3 * J_M2 / 2 * (1 - np.cos(2 * PI * h / a))


U_small = t * quad(lambda h: np.sqrt(2 * wall * lattice_potential(h)), 0, a)[0]
U_slope = t * quad(lambda h: np.sqrt(2 * wall * lattice_potential(h)
                                     - lattice_potential(h) ** 2), 0, a)[0]
assert abs(U_small / U - 1) < 1e-7

# Fine chain must reproduce the quadrature; the true row spacing is coarser
fine_energy, fine_modes = chain_nucleus(0.1, f)
assert abs(fine_energy - B_field / E0) < 0.02
assert fine_modes[0] < -1e-3 and fine_modes[2] > 1e-3
B_row = E0 * chain_nucleus(k * a, f, True)[0]
B_between = E0 * chain_nucleus(k * a, f, False)[0]
assert abs(min(B_row, B_between) / B - 1) < 0.1
pin_soft = E0 * kink_pinning(k * a)
k_stiff, E0_stiff = line_parameters(stiff_mJ)
pin_stiff = E0_stiff * kink_pinning(k_stiff * a)
assert PI * pin_soft / a < F

# Straight step through the film: bending mode must outweigh the unstable one
bend = (PI / (k * t)) ** 2
thickness_limit = PI / (k * np.sqrt(-fine_modes[0]))
assert bend > -fine_modes[0]
bias_field = 0.010 / (t * 1e-9) / 1e8
B_bias = E0 * field_barrier(f * (field + bias_field) / field)

print("REDUCED UNITS (length 1/k, energy E0)")
print(f"isolated kink energy by quadrature: {kink_energy:.6f}")
print(f"held pair: separation {held_d:.3f}, strength {attraction_strength:.3f}")
print(f"unstable mode / weak-load law at f={weak_load}: {weak_ratio:.4f}")
for load in (0.05, 0.01, 0.002):
    print(f"f={load}: field barrier {field_barrier(load):.5f}, "
          f"formula {barrier_formula(8, 32, 1, 2 * PI * load):.5f}")
print("EXAMPLE INPUTS")
print(f"polarization {P_uC:.0f} uC/cm2, row spacing {a} nm, thickness {t} nm")
print(f"wall energy {wall_mJ:.0f} mJ/m2, lattice barrier {soft_mJ:.0f} mJ/m2")
print(f"net field {field} MV/cm, temperature {T:.0f} K, kT {kT:.5f} eV")
print("EXAMPLE RESULTS")
print(f"inverse range k: {k:.4f} 1/nm; range 1/k: {1 / k:.4f} nm")
print(f"energy unit E0: {E0:.5f} eV; kink energy U: {U:.4f} eV")
print(f"attraction A: {A:.4f} eV; A k: {A * k:.4f} eV/nm")
print(f"force F: {F:.5f} eV/nm; F/k: {F / k:.5f} eV; reduced load f: {f:.4f}")
print(f"ln(A k/F): {np.log(A * k / F):.4f}; separation d*: {d_star:.4f} nm")
print(f"two kinks 2U: {2 * U:.4f} eV; lowering: {2 * U - B:.4f} eV")
hartree = const.physical_constants["Hartree energy in eV"][0]
print(f"barrier B: {B:.4f} eV = {B / hartree:.6f} hartree")
print(f"B/kT: {B / kT:.2f}; exp(-B/kT): {np.exp(-B / kT):.2e}")
print(f"field where the straight wall gives way (f=1): {field / f:.3f} MV/cm")
print("FIELD SCAN")
for E in (0.01, 0.03, 0.05, 0.10):
    FE = kink_force(E)
    dE = critical_separation(A, k, FE)
    full = E0 * field_barrier(FE / (2 * PI * k * E0))
    print(f"E={E:.2f} MV/cm: d* {dE:.3f} nm, B {barrier_formula(U, A, k, FE):.4f}"
          f" eV, full field {full:.4f} eV, local Merz {E * FE * dE / kT:.4f} MV/cm")
print("NEGLECTED EFFECTS")
print(f"full-field barrier: {B_field:.4f} eV; minus B: {B_field - B:+.5f} eV")
print(f"reduced row spacing k a: {k * a:.3f}")
print(f"chain barrier, centred on row: {B_row:.5f} eV")
print(f"chain barrier, centred between rows: {B_between:.5f} eV")
print(f"kink pinning energy: {pin_soft:.3e} eV")
print(f"peak pinning force (sinusoidal): {PI * pin_soft / a:.3e} eV/nm")
print(f"stiff case {stiff_mJ:.0f} mJ/m2: k a {k_stiff * a:.3f}, "
      f"pinning energy {pin_stiff:.4f} eV")
print(f"stiff case peak pinning force: {PI * pin_stiff / a:.4f} eV/nm")
print(f"finite slope: kink energy changes by {100 * (U_slope / U - 1):+.2f} %")
print(f"unstable mode {fine_modes[0]:.4f}, bending term {bend:.4f} (reduced)")
print(f"largest thickness for a straight step: {thickness_limit:.2f} nm")
print(f"voltage across film: {field * 1e8 * t * 1e-9 * 1e3:.2f} mV")
print(f"10 mV built-in bias: extra field {bias_field:.4f} MV/cm")
print(f"full-field barrier with aiding bias: {B_bias:.4f} eV")
print(f"thermal spread of separation at top: {np.sqrt(kT / (F * k)):.3f} nm")
print("ALL CHECKS PASSED")
```

Printed output:

```
REDUCED UNITS (length 1/k, energy E0)
isolated kink energy by quadrature: 8.000000
held pair: separation 10.152, strength 32.022
unstable mode / weak-load law at f=0.005: 1.0069
f=0.05: field barrier 14.22064, formula 14.23330
f=0.01: field barrier 15.54467, formula 15.54554
f=0.002: field barrier 15.88883, formula 15.88888
EXAMPLE INPUTS
polarization 70 uC/cm2, row spacing 0.4 nm, thickness 2.4 nm
wall energy 150 mJ/m2, lattice barrier 5 mJ/m2
net field 0.03 MV/cm, temperature 300 K, kT 0.02585 eV
EXAMPLE RESULTS
inverse range k: 2.0279 1/nm; range 1/k: 0.4931 nm
energy unit E0: 0.01847 eV; kink energy U: 0.1477 eV
attraction A: 0.5909 eV; A k: 1.1984 eV/nm
force F: 0.02517 eV/nm; F/k: 0.01241 eV; reduced load f: 0.1070
ln(A k/F): 3.8632; separation d*: 1.9051 nm
two kinks 2U: 0.2955 eV; lowering: 0.0604 eV
barrier B: 0.2351 eV = 0.008641 hartree
B/kT: 9.09; exp(-B/kT): 1.12e-04
field where the straight wall gives way (f=1): 0.280 MV/cm
FIELD SCAN
E=0.01 MV/cm: d* 2.447 nm, B 0.2708 eV, full field 0.2707 eV, local Merz 0.0079 MV/cm
E=0.03 MV/cm: d* 1.905 nm, B 0.2351 eV, full field 0.2344 eV, local Merz 0.0556 MV/cm
E=0.05 MV/cm: d* 1.653 nm, B 0.2055 eV, full field 0.2039 eV, local Merz 0.1341 MV/cm
E=0.10 MV/cm: d* 1.311 nm, B 0.1441 eV, full field 0.1407 eV, local Merz 0.4255 MV/cm
NEGLECTED EFFECTS
full-field barrier: 0.2344 eV; minus B: -0.00075 eV
reduced row spacing k a: 0.811
chain barrier, centred on row: 0.23129 eV
chain barrier, centred between rows: 0.23137 eV
kink pinning energy: 6.182e-05 eV
peak pinning force (sinusoidal): 4.856e-04 eV/nm
stiff case 30 mJ/m2: k a 1.987, pinning energy 0.0546 eV
stiff case peak pinning force: 0.4292 eV/nm
finite slope: kink energy changes by -0.56 %
unstable mode -0.1735, bending term 0.4167 (reduced)
largest thickness for a straight step: 3.72 nm
voltage across film: 7.20 mV
10 mV built-in bias: extra field 0.0417 MV/cm
full-field barrier with aiding bias: 0.1747 eV
thermal spread of separation at top: 0.712 nm
ALL CHECKS PASSED
```
